# The Minimum of ln(I/V²) for an Off-Resonant Single-Level Junction: a numerical check

```python
# Result under test: for a single level at offset e0 from the Fermi energy,
# with symmetric bias division and small width, ln(I/V^2) against 1/V has its
# minimum at eV = 2 e0/sqrt(3). Small width and temperature multiply this by
# 1 + (11/6) (hw^2 - (pi kT)^2)/e0^2.
# Symbols: hw = half width at half maximum = (Gamma_L + Gamma_R)/2,
# v = eV in eV, kT = thermal energy in eV, a = level shift divided by eV.
# Energies are in eV (or in units of e0 in the dimensionless tests).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

NODES, WEIGHTS = np.polynomial.legendre.leggauss(1000)
ROOT3 = np.sqrt(3.0)


def landauer(trans, v, kT=0.0):
    """Integral of transmission times the difference of Fermi functions."""
    half = v / 2 + 40 * kT
    energy, weight = half * NODES, half * WEIGHTS
    if kT > 0:
        weight = weight * (expit((v / 2 - energy) / kT)
                           - expit((-v / 2 - energy) / kT))
    return weight @ trans(energy, v)


def single_level(level, hw):
    """Equal couplings Gamma_L = Gamma_R = hw; level is a function of bias."""
    return lambda energy, v: hw**2 / ((energy - level(v))**2 + hw**2)


def bias_at_minimum(trans, e0=1.0, kT=0.0):
    """Minimize ln(I/V^2) directly as a function of 1/V."""
    low, high = 1 / (1.6 * e0), 1 / (0.7 * e0)
    res = minimize_scalar(
        lambda x: np.log(landauer(trans, 1 / x, kT) * x * x),
        bounds=(low, high), method="bounded", options={"xatol": 1e-10})
    assert low * 1.001 < res.x < high * 0.999, "minimum not in the interior"
    return 1 / res.x


def fixed(e0):
    return lambda v: e0


# --- Narrow limit: position, and uniqueness below resonance
ideal = 2 / ROOT3
narrow = single_level(fixed(1.0), 1e-4)
v_narrow = bias_at_minimum(narrow)
assert abs(v_narrow / ideal - 1) < 2e-6
inverse_bias = np.linspace(1 / 1.95, 20, 3000)
curve = np.array([np.log(landauer(narrow, 1 / x) * x * x)
                  for x in inverse_bias])
slope_sign = np.sign(np.diff(curve))
assert np.count_nonzero(np.diff(slope_sign)) == 1
assert slope_sign[0] < 0 < slope_sign[-1]
# curvature in w = e0/(eV), by finite difference of the integrated current
step, w0 = 1e-3, ROOT3 / 2
ln_ratio = [np.log(landauer(narrow, 1 / w) * w * w)
            for w in (w0 - step, w0, w0 + step)]
curvature = (ln_ratio[0] - 2 * ln_ratio[1] + ln_ratio[2]) / step**2
assert abs(curvature - 4) < 1e-3


# --- Closed current with finite width against quadrature
def arctan_sum(u, g):
    return np.arctan((u + 1) / g) + np.arctan((u - 1) / g)


for g in (0.05, 0.2, 0.5):
    for u in (0.3, 0.8, 1.3):
        numeric = landauer(single_level(fixed(1.0), g), 2 * u)
        assert abs(numeric / (g * arctan_sum(u, g)) - 1) < 1e-9


# --- Small-width and small-temperature laws; the error must be fourth order
def quadratic_law(g, t=0.0):
    return 1 + 11 / 6 * (g**2 - (np.pi * t)**2)


for g in (0.02, 0.04, 0.08):
    ratio = bias_at_minimum(single_level(fixed(1.0), g)) / ideal
    assert abs(ratio - quadratic_law(g)) < 10 * g**4
for g, t in ((0.01, 0.01), (0.03, 0.01), (0.02, 0.015)):
    ratio = bias_at_minimum(single_level(fixed(1.0), g), kT=t) / ideal
    assert abs(ratio - quadratic_law(g, t)) < 40 * (g**2 + (np.pi * t)**2)**2


# --- Critical width: the largest logarithmic slope of I falls to 2
def largest_slope(g):
    def negative_slope(u):
        rate = (1 / (1 + ((u + 1) / g)**2) + 1 / (1 + ((u - 1) / g)**2)) / g
        return -u * rate / arctan_sum(u, g)
    res = minimize_scalar(negative_slope, bounds=(0.3, 2.0), method="bounded",
                          options={"xatol": 1e-9})
    return -res.fun, res.x


g_critical = brentq(lambda g: largest_slope(g)[0] - 2, 0.1, 1.0)
u_critical = largest_slope(g_critical)[1]


def count_minima(g):
    biases = np.linspace(0.2, 6.0, 1500)
    trans = single_level(fixed(1.0), g)
    y = np.array([np.log(landauer(trans, v) / v**2) for v in biases])
    return np.count_nonzero((y[1:-1] < y[:-2]) & (y[1:-1] < y[2:]))


minima_below = count_minima(0.97 * g_critical)
minima_above = count_minima(1.03 * g_critical)
assert minima_below == 1 and minima_above == 0


# --- Unequal division of the bias
def divided_bias_law(a):
    return 2 * (4 * a + np.sqrt(3 + 4 * a * a)) / (3 * (1 - 4 * a * a))


for a in (-0.05, 0.02, 0.05):
    trans = single_level(lambda v, a=a: 1 + a * v, 1e-4)
    assert abs(bias_at_minimum(trans) / divided_bias_law(a) - 1) < 2e-6
small = 1e-4
first_order = (divided_bias_law(small) - divided_bias_law(-small)) \
    / (2 * small * ideal)
assert abs(first_order - 4 / ROOT3) < 1e-5

# --- Worked example
e0, gamma_lead = 0.80, 0.020
hw = gamma_lead
g_ex = hw / e0
gap_nm = 1.0
G0 = sc.physical_constants["conductance quantum"][0]
kB = sc.k / sc.e
example = single_level(fixed(e0), hw)
v_ideal = ideal * e0
v_ref = bias_at_minimum(example, e0)
current_ideal = G0 * gamma_lead**2 * ROOT3 / e0
current_full = G0 * landauer(example, v_ideal)
assert abs(current_full / current_ideal - (1 - 2.5 * g_ex**2)) < 1e-5

print(f"level offset e0 = {e0:.2f} eV")
print(f"Gamma_L = Gamma_R = half width = {hw:.3f} eV")
print(f"half width / offset = {g_ex:.4f}")
print(f"ideal ratio eV_min/e0 = {ideal:.5f}")
print(f"numerical ratio for half width/e0 = 1e-4: {v_narrow:.5f}")
print(f"curvature in e0/(eV) at the minimum = {curvature:.4f}")
print(f"ideal V_min = {v_ideal:.4f} V")
print(f"V_min with broadening, 0 K = {v_ref:.4f} V")
print(f"offset inferred by ideal rule, 0 K = {v_ref * ROOT3 / 2:.4f} eV")
print(f"off-resonant current at ideal V_min = {current_ideal * 1e9:.2f} nA")
print(f"current with broadening there = {current_full * 1e9:.2f} nA")
print(f"zero-bias transmission = {example(0.0, 0.0):.3e}")
for v in (0.60, v_ref, 1.30):
    value = np.log(G0 * landauer(example, v) / v**2)
    print(f"V = {v:.4f} V, 1/V = {1/v:.4f} 1/V, "
          f"ln[I/V^2 / (A/V^2)] = {value:.4f}")

print("half width/e0 | V_min/ideal, numerical | quadratic law")
for g in (0.025, 0.05, 0.10, 0.20, 0.30):
    ratio = bias_at_minimum(single_level(fixed(1.0), g)) / ideal
    print(f"  {g:.3f} | {ratio:.5f} | {quadratic_law(g):.5f}")
print(f"critical half width/e0 = {g_critical:.4f}")
print(f"eV/e0 where the minimum is lost = {2 * u_critical:.4f}")
print(f"minima at 0.97 and 1.03 of critical width: "
      f"{minima_below}, {minima_above}")


# --- Neglected effects, each added alone to the broadened 0 K model
def report(label, v):
    print(f"{label}: V_min = {v:.4f} V, shift {100 * (v / v_ref - 1):+.2f} %")


kT = kB * 300
v_warm = bias_at_minimum(example, e0, kT)
report("300 K", v_warm)
print(f"kT at 300 K = {kT:.5f} eV, pi kT = {np.pi * kT:.4f} eV")
print(f"quadratic law at 300 K: V_min = "
      f"{v_ideal * quadratic_law(g_ex, kT / e0):.4f} V")
print(f"offset inferred by ideal rule, 300 K = {v_warm * ROOT3 / 2:.4f} eV")
T_cancel = hw / (np.pi * kB)
v_cancel = bias_at_minimum(example, e0, kB * T_cancel)
assert abs(v_cancel / v_ideal - 1) < 5e-5
print(f"temperature where leading shifts cancel = {T_cancel:.1f} K")
print(f"V_min at that temperature = {v_cancel:.4f} V")

for a in (0.05, -0.05):
    trans = single_level(lambda v, a=a: e0 + a * v, hw)
    report(f"level moves by {a:+.2f} eV per volt", bias_at_minimum(trans, e0))

# Second level of opposite parity: the total width matrix is diagonal.
second = -2.40


def two_levels(energy, v):
    return hw**2 * np.abs(1 / (energy - e0 + 1j * hw)
                          - 1 / (energy - second + 1j * hw))**2


left = hw * np.array([[1, 1], [1, 1]])
right = hw * np.array([[1, -1], [-1, 1]])
for energy in (-0.4, 0.1, 0.7):
    green = np.linalg.inv(energy * np.eye(2) - np.diag([e0, second])
                          + 0.5j * (left + right))
    trace = np.trace(left @ green @ right @ green.conj().T).real
    assert abs(trace / two_levels(energy, 0) - 1) < 1e-10
report(f"second level at {second:.2f} eV", bias_at_minimum(two_levels, e0))


# Mean-field charging by the opposite spin, relative to equilibrium.
def occupation(level, v):
    return 0.5 + (np.arctan((v / 2 - level) / hw)
                  + np.arctan((-v / 2 - level) / hw)) / (2 * np.pi)


filled = [quad(lambda x: hw / np.pi / ((x - e0)**2 + hw**2), -np.inf, mu)[0]
          for mu in (0.45, -0.45)]
assert abs(np.mean(filled) - occupation(e0, 0.9)) < 1e-7
repulsion = 1.0
n_zero = occupation(e0, 0.0)


def charged_level(v):
    return brentq(lambda e: e - e0 - repulsion * (occupation(e, v) - n_zero),
                  e0 - repulsion, e0 + repulsion, xtol=1e-13)


report(f"charging, repulsion {repulsion:.1f} eV",
       bias_at_minimum(single_level(charged_level, hw), e0))
print(f"charging shift of level at V_min = "
      f"{1e3 * (charged_level(v_ref) - e0):.2f} meV")

# Quadratic Stark shift with an assumed polarizability difference.
alpha_diff = 100.0
field_unit = sc.physical_constants["atomic unit of electric field"][0]
hartree = sc.physical_constants["Hartree energy in eV"][0]


def stark_shift(v):
    field = v / (gap_nm * 1e-9)
    return -0.5 * alpha_diff * (field / field_unit)**2 * hartree


report(f"Stark, polarizability difference {alpha_diff:.0f} a.u.",
       bias_at_minimum(single_level(lambda v: e0 + stark_shift(v), hw), e0))
print(f"mean field over {gap_nm:.1f} nm at V_min = "
      f"{v_ref / gap_nm * 10:.2f} MV/cm")
print(f"Stark shift of level at V_min = {1e3 * stark_shift(v_ref):.2f} meV")

# Semi-infinite chains whose bands follow the two electrode potentials.
hopping = 5.0


def chain_leads(energy, v):
    def self_energy(x):
        surface = (x - 1j * np.sqrt(4 * hopping**2 - x**2)) / (2 * hopping**2)
        return gamma_lead * hopping / 2 * surface
    sl, sr = self_energy(energy - v / 2), self_energy(energy + v / 2)
    return 4 * sl.imag * sr.imag / np.abs(energy - e0 - sl - sr)**2


report(f"chain leads, bandwidth {4 * hopping:.0f} eV",
       bias_at_minimum(chain_leads, e0))

# Direct vacuum tunnelling and the time available for vibrations.
# The tunnelling time is to be compared with the period divided by 2 pi.
barrier = 5.0
decay = np.sqrt(2 * sc.m_e * (barrier - v_ref / 2) * sc.e) / sc.hbar
print(f"vacuum factor exp(-2 kappa d), {barrier:.1f} eV barrier lowered "
      f"by eV/2, no image potential = {np.exp(-2 * decay * gap_nm * 1e-9):.1e}")
tunnel_time = sc.hbar / sc.e / (e0 - v_ref / 2)
vibration = 0.20
print(f"tunnelling time hbar/(e0 - eV/2) = {tunnel_time * 1e15:.2f} fs")
print(f"period of a {vibration:.2f} eV vibration = "
      f"{sc.h / sc.e / vibration * 1e15:.1f} fs")
print("PASS")
```

Output:

```
level offset e0 = 0.80 eV
Gamma_L = Gamma_R = half width = 0.020 eV
half width / offset = 0.0250
ideal ratio eV_min/e0 = 1.15470
numerical ratio for half width/e0 = 1e-4: 1.15470
curvature in e0/(eV) at the minimum = 4.0000
ideal V_min = 0.9238 V
V_min with broadening, 0 K = 0.9248 V
offset inferred by ideal rule, 0 K = 0.8009 eV
off-resonant current at ideal V_min = 67.10 nA
current with broadening there = 67.00 nA
zero-bias transmission = 6.246e-04
V = 0.6000 V, 1/V = 1.6667 1/V, ln[I/V^2 / (A/V^2)] = -16.1817
V = 0.9248 V, 1/V = 1.0813 1/V, ln[I/V^2 / (A/V^2)] = -16.3600
V = 1.3000 V, 1/V = 0.7692 1/V, ln[I/V^2 / (A/V^2)] = -16.0329
half width/e0 | V_min/ideal, numerical | quadratic law
  0.025 | 1.00115 | 1.00115
  0.050 | 1.00460 | 1.00458
  0.100 | 1.01863 | 1.01833
  0.200 | 1.07859 | 1.07333
  0.300 | 1.19878 | 1.16500
critical half width/e0 = 0.3950
eV/e0 where the minimum is lost = 1.8000
minima at 0.97 and 1.03 of critical width: 1, 0
300 K: V_min = 0.9049 V, shift -2.16 %
kT at 300 K = 0.02585 eV, pi kT = 0.0812 eV
quadratic law at 300 K: V_min = 0.9074 V
offset inferred by ideal rule, 300 K = 0.7836 eV
temperature where leading shifts cancel = 73.9 K
V_min at that temperature = 0.9238 V
level moves by +0.05 eV per volt: V_min = 1.0436 V, shift +12.84 %
level moves by -0.05 eV per volt: V_min = 0.8278 V, shift -10.49 %
second level at -2.40 eV: V_min = 1.0200 V, shift +10.30 %
charging, repulsion 1.0 eV: V_min = 0.9436 V, shift +2.03 %
charging shift of level at V_min = 3.87 meV
Stark, polarizability difference 100 a.u.: V_min = 0.9100 V, shift -1.60 %
mean field over 1.0 nm at V_min = 9.25 MV/cm
Stark shift of level at V_min = -4.40 meV
chain leads, bandwidth 20 eV: V_min = 0.9288 V, shift +0.43 %
vacuum factor exp(-2 kappa d), 5.0 eV barrier lowered by eV/2, no image potential = 3.3e-10
tunnelling time hbar/(e0 - eV/2) = 1.95 fs
period of a 0.20 eV vibration = 20.7 fs
PASS
```
